# Why Kelvin resistance times contact area can miss the contact resistivity

**Q.** I have a cross-bridge Kelvin structure on a regrown n⁺ GaN layer. Current enters the layer through one arm and leaves through the metal in the contact window. A second arm of the layer carries no current and senses the voltage. Since no current flows in the sensing arm, its resistance drops out. I divide the sensed voltage by the current, multiply by the window area, and have the contact resistivity. My window is smaller than the arms are wide, but I use the window's own area, so that should not matter.

**A.** The sensing arm does remove its own series resistance. The question is which potential it senses. Let us fix the geometry.

The arms have width \(W\) and meet in a square \(0<x<W\), \(0<y<W\). The current arm leaves to the left, at \(x<0\), and the sensing arm, or tap, leaves upward, at \(y>W\). The window is a centred square of side \(a\) and area \(A=a^2\), with a margin \(\delta\) of bare layer on every side, so \(W=a+2\delta\).

I treat the layer as a thin ohmic sheet of uniform sheet resistance \(R_s\), the metal as an equipotential at \(V=0\), and the contact as linear with uniform resistivity \(\rho\). The equations hold in any consistent units, atomic units included.

The current per unit width in the layer is \(\mathbf K=-\nabla V/R_s\). Under the window, a current density \(V/\rho\) leaves upward into the metal, so charge conservation reads \(\nabla\cdot\mathbf K=-V/\rho\). Inserting \(\mathbf K\) gives

\[
\nabla^2V=\frac{V}{L^2}\ \text{(window)},\qquad
\nabla^2V=0\ \text{(elsewhere)},\qquad
L=\sqrt{\rho/R_s}.
\]

The outer edges are insulating, so the normal derivative of \(V\) vanishes there. The length \(L\) is the transfer length.

**Q.** All the current \(I\) still passes through the window. Doesn't that fix the answer?

**A.** It fixes the mean potential under the window:

\[
I=\int_{\rm window}\frac{V}{\rho}\,dA=\frac{A}{\rho}\langle V\rangle
\quad\Longrightarrow\quad
\langle V\rangle=\frac{I\rho}{A}.
\]

This holds however unevenly the current enters the metal. But you measure \(R_K=V_{\rm tap}/I\). Adding and subtracting \(\langle V\rangle\),

\[
R_KA=\frac{A\langle V\rangle}{I}+\frac{A(V_{\rm tap}-\langle V\rangle)}{I}
=\rho+\frac{A(V_{\rm tap}-\langle V\rangle)}{I}.
\]

Your rule is right if, and only if, the tap potential equals the mean potential under the window.

**Q.** Then what does the tap report, if not that mean?

**A.** Let \(m(y)\) be the mean of \(V\) across the tap at height \(y>W\). Integrating Laplace's equation over the width gives

\[
m''(y)=-\frac1W\left[\frac{\partial V}{\partial x}\right]_{x=0}^{x=W}=0,
\]

because the side walls are insulating. Hence \(m'\) is constant. The net current up the tap is \(-Wm'/R_s\), and it is zero, so \(m'=0\). The far end of a long tap, where \(V\) has become uniform, therefore reports the mean over the tap's mouth, the line \(y=W\). That line lies outside your window.

**Q.** Perhaps this is just current crowding. I know that current enters mostly at the front edge when \(L\) is short. Does any crowding spoil the Kelvin reading?

**A.** Not by itself. Take \(\delta=0\), feed the current uniformly along the edge \(x=0\), and replace the tap by an insulating edge whose mean potential we read. Then \(V\) depends on \(x\) alone:

\[
V''=\frac{V}{L^2},\qquad V'(0)=-\frac{R_sI}{a},\qquad V'(a)=0.
\]

The second condition is the injected current, the third the closed far edge. The solution is

\[
V(x)=\frac{IR_sL}{a}\,\frac{\cosh[(a-x)/L]}{\sinh(a/L)}.
\]

At the front, \(V(0)/I=(R_sL/a)\coth(a/L)\). The mean along the side is

\[
\frac1a\int_0^aV\,dx
=\frac{IR_sL}{a^2\sinh(a/L)}\,L\sinh\frac aL
=\frac{IR_sL^2}{a^2}=\frac{I\rho}{A},
\]

where the last step uses \(R_sL^2=\rho\). The side reading is correct for every \(L\), even with strong crowding. The side samples every \(x\) with the same weight as the window does, and nothing varies along \(y\).

**Q.** Put numbers on that, for a layer like mine.

**A.** I take rough values: thickness 50 nm, electron density \(10^{20}\) cm⁻³ and mobility 100 cm²/Vs. The sheet resistance, one over charge times density times mobility times thickness, is 124.8 Ω per square. With \(\rho=10^{-7}\) Ω cm² and \(a=2\) µm, the area is \(4\times10^{-8}\) cm², so

\[
\frac{\rho}{A}=\frac{10^{-7}}{4\times10^{-8}}\ \Omega=2.5\ \Omega,
\qquad L=0.283\ \mu{\rm m}.
\]

The window is about seven transfer lengths long, so crowding is strong. The front resistance is 17.7 Ω, while the side reads 2.5 Ω. A grid solution of the two-dimensional equations gives both values, with the front within 1% of the formula.

**Q.** So if I make the window as wide as the arms, I am safe?

**A.** Nearly, for these values. With a real tap, current can bend into its mouth and return, so the flow is no longer one-dimensional. For \(\delta=0\), let \(j(y)\) be the current per unit width entering the square at \(x=0\), and let \(u(y)\) be the mean of \(V\) over \(0<x<a\). Averaging the window equation over \(x\), with \(\partial V/\partial x=-R_sj\) at \(x=0\) and zero at \(x=a\), gives

\[
u''-\frac{u}{L^2}=-\frac{R_s}{a}\,j(y),\qquad u'(0)=u'(a)=0.
\]

The condition at \(y=a\) states that the tap takes no net current. Multiply by \(c(y)=\cosh(y/L)\), which obeys \(c''=c/L^2\), and integrate by parts twice:

\[
\int_0^a(u''c-uc'')\,dy=[u'c-uc']_0^a
=-\frac{u(a)}{L}\sinh\frac aL .
\]

The left side also equals \(-(R_s/a)\int jc\,dy\). Since \(u(a)=V_{\rm tap}\),

\[
R_K=\frac{R_sL}{a\sinh(a/L)}\int_0^a\frac{j(y)}{I}\cosh\frac yL\,dy .
\]

A uniform \(j=I/a\) returns \(R_sL^2/a^2=\rho/A\). The weight \(\cosh(y/L)\) favours current entering close to the tap. In the example the grid solution gives \(R_K=2.63\) Ω, and this formula, fed with the computed \(j\), gives 2.62 Ω. The excess over 2.5 Ω is 5% of the true value on this grid, and about 6% when the grid is refined. So the entering current is tilted towards the tap side, and a small error remains without any margin.

**Q.** Five percent I can live with. What happens with my actual margin of 1 µm?

**A.** Here is the effect of the margin, with \(a\), \(\rho\) and \(R_s\) held fixed. The arms widen as \(W=a+2\delta\).

| \(\delta\) (µm) | \(R_K\) (Ω) | \(R_KA/\rho\) |
|---:|---:|---:|
| 0 | 2.63 | 1.05 |
| 0.25 | 6.1 | 2.4 |
| 0.5 | 9.5 | 3.8 |
| 1 | 15.3 | 6.1 |

For your margin the spurious part is \(15.3-2.5=12.8\) Ω. Your rule would report

\[
R_KA=15.3\ \Omega\times4\times10^{-8}\ {\rm cm^2}
=6.1\times10^{-7}\ \Omega\,{\rm cm^2},
\]

about six times the true resistivity. At a test current of 0.1 mA, the mean potential under the window is 0.25 mV, and the tap reports 1.53 mV.

**Q.** Could the factor of six come from the numerical grid?

**A.** Halving the grid step from 0.05 to 0.025 µm changes \(R_K\) from 15.32 to 15.31 Ω. A separately built finite-element solution at the finer step gives 15.32 Ω. These differences are far below the 12.8 Ω in question.

**Q.** Where does the extra voltage come from physically? The tap still carries no current.

**A.** It carries no net current, but there is current in the margin next to its mouth. Draw the line \(x=\delta\), which contains the front edge of the window. Of the total current, 58% crosses that line through the front edge itself. Another 18% crosses below the window and 24% above it, on the tap side; that 24% includes about 9% of the total that dips into the tap's mouth and returns. So 42% starts to go round the window and reaches the metal through the other edges.

The potential difference between two points of the layer is

\[
V(P)-V(Q)=R_s\int_P^Q\mathbf K\cdot d\boldsymbol\ell ,
\]

which follows from \(\nabla V=-R_s\mathbf K\). Current flowing from the margin to the window edge therefore requires the margin to lie above that edge in potential. The tap's mouth borders this raised margin, and the tap reports the mouth's mean.

**Q.** That is a plausible story. Can you interrupt the flow and see whether the reading drops?

**A.** Yes, in the calculation. Make an insulating cut along \(x=\delta\), from the front corner of the window up through the margin and the whole tap. Read the voltage on the part of the tap to the right of the cut. With everything else unchanged, the reading falls from 15.3 to about 2.3 Ω (2.23 Ω on the 0.05 µm grid, which is not fully converged at the tip of the cut).

The cut does two things at once. It blocks current from passing above the front edge, and it takes the strip nearest the current arm out of the average. The calculation does not separate these two contributions. It does show that the two together remove the excess.

The new reading is also below the true 2.5 Ω. The cut has not restored a correct Kelvin measurement; it has left an error of about \(-0.2\) Ω. The mean at a tap can miss the window mean in either direction.

**Q.** Fine. But if the spurious resistance comes from the layer, it is a constant of the layout. I can calibrate it once and subtract it.

**A.** That works in one limit. Write \(V=I\rho/A+v\). Because \(\langle V\rangle=I\rho/A\), the window mean of \(v\) is zero, so the spurious resistance is \(v_{\rm tap}/I\). Under the window,

\[
\nabla^2v=\frac{R_s}{\rho}\left(\frac{I\rho}{A}+v\right)
=\frac{R_sI}{A}+\frac{R_s}{\rho}\,v .
\]

For large \(\rho\), when \(L\) is much longer than the structure, the last term disappears. The current then enters the metal uniformly, and \(v\) no longer depends on \(\rho\). Solving this uniform-sink problem for your layout gives 15.28 Ω. The full equations at \(\rho=10^{-2}\) Ω cm² give 15.27 Ω. In that regime you may subtract a constant, but there is less need to, since \(\rho/A\) is large beside it.

In the opposite limit, \(\rho\to0\), the whole window is pinned at \(V=0\). Current must still cross the margin to reach it, so the margin and the tap's mouth stay at positive potential. The product \(R_KA\) then tends to a floor, about \(3.7\times10^{-7}\) Ω cm² here, or roughly 9 Ω. So the spurious part is about 9 Ω for a vanishing \(\rho\), 12.8 Ω in your example and 15.3 Ω for large \(\rho\).

**Q.** What would I report for contacts of different quality on this same layout?

**A.** With \(a=2\) µm, \(\delta=1\) µm and \(R_s\) fixed:

| True \(\rho\) (Ω cm²) | \(R_KA\) (Ω cm²) |
|---:|---:|
| \(10^{-8}\) | \(4.4\times10^{-7}\) |
| \(10^{-7}\) | \(6.1\times10^{-7}\) |
| \(10^{-6}\) | \(1.59\times10^{-6}\) |
| \(10^{-5}\) | \(1.06\times10^{-5}\) |

The last two rows are 59% and 6% above the true values. The large-\(\rho\) constant explains the last one: \(\rho/A\) is 250 Ω, and \(15.28/250=6.1\%\). Between the first two rows the contact improves tenfold, yet the product falls by less than a third. On this layout the rule would hide most of that improvement.

**Q.** Then should I draw a bigger window?

**A.** Not by enlarging the whole layout in proportion. Dividing lengths by \(a\) and potentials by \(IR_s\) leaves two dimensionless parameters in the equations, so

\[
R_K=R_s\,F\!\left(\frac{\rho}{R_sa^2},\frac{\delta}{a}\right).
\]

At fixed \(\delta/a\), the relative error depends on \(\rho/(R_sa^2)\) alone. Increasing this ratio tenfold takes you from the second row of the table to the third. You could do that at \(\rho=10^{-7}\) Ω cm² by shrinking every length by \(\sqrt{10}\), to \(a=0.63\) µm and \(\delta=0.32\) µm. The error would fall from 513% to 59% of the true value. This assumes that the layer's thickness and sheet resistance stay the same and that the smaller pattern is reproduced faithfully.

Reducing the margin at fixed \(a\) also helps, as the first table shows for this \(\rho\) and \(R_s\).

**Q.** I already have the wafers. Can I recover \(\rho\) by fitting the two-dimensional model to my measured \(R_K\)?

**A.** Yes, if \(R_s\) and the dimensions are known well enough. To see how well, we need the slope of \(R_K\) with \(\rho\). Let \(\phi\) be the potential per unit current fed through the current arm, and \(\psi\) the same for current fed through the tap. Both leave through the metal. Write \(\phi_\rho=\partial\phi/\partial\rho\). Differentiating the window equation \(\nabla^2\phi=R_s\phi/\rho\) gives

\[
\nabla^2\phi_\rho=\frac{R_s}{\rho}\phi_\rho-\frac{R_s}{\rho^2}\phi .
\]

Multiply by \(\psi\), subtract \(\phi_\rho\nabla^2\psi\), and integrate over the layer. The terms in \(R_s\phi_\rho\psi/\rho\) cancel:

\[
\int(\psi\nabla^2\phi_\rho-\phi_\rho\nabla^2\psi)\,dA
=-\frac{R_s}{\rho^2}\int_{\rm window}\phi\psi\,dA .
\]

By Green's theorem the left side is a boundary integral of \(\psi\,\partial_n\phi_\rho-\phi_\rho\,\partial_n\psi\), with \(n\) pointing outward. The current feeding \(\phi\) is fixed, so \(\partial_n\phi_\rho=0\) on the whole boundary. For \(\psi\), unit current enters at the tap's end, where \(\partial_n\psi=R_s/W\). The boundary integral is therefore \(-R_s\) times the mean of \(\phi_\rho\) at that end, which is \(-R_s\,\partial R_K/\partial\rho\). Hence

\[
\frac{\partial R_K}{\partial\rho}
=\frac1{\rho^2}\int_{\rm window}\phi\psi\,dA .
\]

Neither potential can be negative. A negative minimum under the window would need \(\nabla^2V\ge0\), while the equation gives \(V/L^2<0\); and a non-constant harmonic function has no minimum inside the bare layer or on an insulating edge. At the fed end the potential rises outward, so no minimum lies there either. Nor can the potential touch zero: by the strong minimum principle it would then vanish everywhere, although current flows. So the slope is positive, and a measured \(R_K\) above the floor fits one \(\rho\).

**Q.** And how large is the slope for my layout?

**A.** The integral gives \(A\,\partial R_K/\partial\rho=1.44\), and changing \(\rho\) by 1% either way on the same grid confirms it to within 0.1%. A mesh refined towards the window edges raises the value by about 0.3%, to 1.45. Your rule, even with a constant subtracted, assumes a slope of 1. For a small relative change of \(\rho\), \(R_K\) changes by that relative change times

\[
\rho\,\frac{\partial R_K}{\partial\rho}=1.44\times2.5\ \Omega=3.6\ \Omega .
\]

A 1% error in \(R_K\) thus becomes an error of \(15.3/3.6=4.2\%\) in the fitted \(\rho\).

For the sheet resistance, note that multiplying both \(\rho\) and \(R_s\) by a common factor leaves \(L\) unchanged and multiplies every potential by that factor. Differentiating with respect to the factor gives

\[
R_K=\rho\frac{\partial R_K}{\partial\rho}+R_s\frac{\partial R_K}{\partial R_s}.
\]

The second term is \(15.3-3.6=11.7\) Ω. If you overestimate \(R_s\) by 1%, the fit lowers \(\rho\) by \(11.7/3.6=3.2\%\).

The margin matters too. Between \(\delta=0.5\) and 1 µm, \(R_K\) rises by 5.8 Ω, or on average 1.2 Ω per 0.1 µm. Set against 3.6 Ω, a margin wrong by 0.1 µm on all sides shifts the fitted \(\rho\) by roughly 30%. This is an estimate from an average slope, with \(a\) fixed.

**Q.** How close is this model to a real regrown contact?

**A.** The layer values and \(\rho\) are rough figures in the regime of regrown n⁺ GaN contacts for radio-frequency transistors, not data from one device. A margin of half the window side is generous, and it makes the effect large; at 0.25 µm the factor is 2.4 instead of 6.1. The assumption I would question first is a uniform, known \(R_s\). If the layer runs hot and its sheet resistance rises by an assumed 30% at fixed \(\rho\), \(R_K\) rises by 23%, or 3.5 Ω. Fitted with the cold value of \(R_s\), that would roughly double the extracted \(\rho\). Measure \(R_s\) at the temperature at which you measure \(R_K\).

**Q.** And the metal barrier, the layer thickness, the test current?

**A.** They matter less for these numbers. With a rough band bending of 0.7 eV at the metal, depletion removes about 3 nm of the 50 nm there, which raises \(R_K\) by about 1%. Vertical flow through a layer of thickness \(t\) adds about \(R_st^2/3\) to \(\rho\): the vertical current density grows linearly from zero at the bottom to its full value at the top, and averaging the resulting voltage over the thickness gives the factor 1/3. That changes \(R_K\) by 0.2%, and a 10% anisotropy of the vertical resistivity changes it by a further 0.02%. The term does not shrink with \(\rho\): it is 10% of \(\rho\) at \(10^{-8}\) Ω cm², and for a vanishing \(\rho\) it lifts the thin-sheet floor by roughly 6%, to about \(3.9\times10^{-7}\) Ω cm².

The metal has a rough sheet resistance of 0.08 Ω per square. If one square of it entered the voltage path, it would add 3% of the true 2.5 Ω.

At 0.1 mA the largest voltage across the contact is below 2 mV, against a characteristic tunnelling energy of about 0.14 eV, so a linear contact is reasonable. The Fermi energy is about 0.4 eV in a parabolic band, so the electrons are degenerate. The mean field in the arm is \(3\times10^{-5}\) MV/cm, against a rough breakdown field of 3 MV/cm, and the estimated self-heating is 0.002 K.

I have not sized rounded corners, an off-centre window, a patchy contact, alloying that changes the layer under the metal, or conduction in the material below the layer. Any of these could matter, because a small relative error in \(R_K\) is magnified about fourfold in the fitted \(\rho\).

**Q.** So my \(6.1\times10^{-7}\) Ω cm² is not a wrong measurement, but a wrong name for what I measured.

**A.** Yes. It is the Kelvin resistance of this layout multiplied by an area. Within this model, with the stated \(R_s\) and dimensions, it corresponds to a contact resistivity of \(1.0\times10^{-7}\) Ω cm². The numerical output below lists the values behind these figures.

## Numbers as computed

```
Layer thickness: 50 nm
Electron density: 1e+20 cm^-3
Mobility: 100 cm2/Vs
Sheet resistance: 124.8 ohm/sq
Window side: 2 um
Margin: 1 um
Arm width: 4 um
True contact resistivity: 1e-07 ohm cm2
Transfer length: 0.283 um
True rho/A: 2.5 ohm
No side arms: side reading: 2.5 ohm
No side arms: front resistance, grid: 17.73 ohm
No side arms: front resistance, formula: 17.67 ohm
Zero margin: mouth-current formula: 2.624 ohm
Margin 0.00 um: R_K 2.627 ohm, R_K*A/rho 1.051
Margin 0.25 um: R_K 6.089 ohm, R_K*A/rho 2.435
Margin 0.50 um: R_K 9.513 ohm, R_K*A/rho 3.805
Margin 1.00 um: R_K 15.315 ohm, R_K*A/rho 6.126
Main R_K: 15.32 ohm
Main spurious resistance: 12.82 ohm
Main apparent resistivity: 6.126e-07 ohm cm2
Main R_K, half grid step: 15.31 ohm
Main R_K, finite elements, half step: 15.32 ohm
Test current: 0.1 mA
Mean window potential: 0.25 mV
Tap potential: 1.532 mV
Current share crossing front-edge line below window: 18.35 %
Current share crossing front edge of window: 57.9 %
Current share crossing front-edge line above window: 23.75 %
R_K with insulating cut above front edge: 2.234 ohm
True 1e-08 ohm cm2: apparent 4.374e-07 ohm cm2, error 4274.0 %
True 1e-07 ohm cm2: apparent 6.126e-07 ohm cm2, error 512.6 %
True 1e-06 ohm cm2: apparent 1.590e-06 ohm cm2, error 59.0 %
True 1e-05 ohm cm2: apparent 1.061e-05 ohm cm2, error 6.1 %
Apparent floor for vanishing rho: 3.65e-07 ohm cm2
Uniform-sink added resistance: 15.28 ohm
Added resistance at rho = 0.01 ohm cm2: 15.27 ohm
A*dR_K/drho: 1.442
Rho error per 1% R_K error: 4.248 %
Rho error size per 1% sheet-resistance error: 3.248 %
Rough barrier for depletion estimate: 0.7 eV
Depletion depth: 2.639 nm
R_K change from depletion: 0.8 %
R_K change from vertical flow: 0.245 %
Extra change for 10% vertical anisotropy: 0.024 %
Metal sheet resistance, rough: 0.08 ohm/sq
Peak contact voltage: 1.43 mV
Tunnelling energy E00: 138 meV
Fermi energy, parabolic band: 0.39 eV
Mean arm field (rough GaN breakdown 3 MV/cm): 3.1e-05 MV/cm
Self-heating estimate: 0.0019 K
R_K change for 30% higher hot sheet resistance: 22.6 %
```
